# Chebyshev Propagation Compared with Lanczos and Crank–Nicolson

## Definitions and conventions

Let $H$ be a Hermitian matrix that does not depend on time. With $\hbar=1$, a normalized state evolves as $\psi(t)=e^{-iHt}\psi$, with $t>0$. Suppose that the spectrum of $H$ lies in $[c-R,\,c+R]$. Define

$$X=\frac{H-c}{R},\qquad z=Rt .$$

The eigenvalues of $X$ lie in $[-1,1]$, and $z$ is half the width of the assumed interval times the step. Since $H=c+RX$, we have $e^{-iHt}=e^{-ict}e^{-izX}$, so the task is to approximate $e^{-izX}$ using products of $H$ with vectors.

The Chebyshev polynomials are $T_k(\cos\theta)=\cos k\theta$. Adding $\cos(k+1)\theta$ and $\cos(k-1)\theta$ gives $2\cos\theta\cos k\theta$, hence

$$T_0=1,\quad T_1=X,\quad T_{k+1}=2XT_k-T_{k-1}.$$

The Bessel functions $J_k$ are defined by

$$e^{(z/2)(w-1/w)}=\sum_{k=-\infty}^{\infty}J_k(z)\,w^k. \tag{1}$$

Replacing $w$ by $-1/w$ leaves the left side unchanged, so $J_{-k}=(-1)^kJ_k$. Multiplying the series of $e^{zw/2}$ and $e^{-z/(2w)}$ gives

$$J_k(z)=\sum_{j\ge0}\frac{(-1)^j(z/2)^{k+2j}}{j!\,(k+j)!},\qquad k\ge0.$$

Errors are 2-norms of the difference from the exact state. Bounds refer to exact arithmetic unless rounding is mentioned.

## Two levels by hand

Take $X=\begin{pmatrix}0&1\\1&0\end{pmatrix}$ and $\psi=(1,0)^T$. Because $X^2=1$, the exponential series separates into even and odd parts:

$$e^{-izX}=\cos z-iX\sin z .$$

**Chebyshev.** The recurrence gives $T_2=2X^2-1=1$ and $T_3=2X-X=X$. We try coefficients $J_0$ and $2(-i)^kJ_k$, which are derived below. For small $z$,

$$J_0\simeq1-\frac{z^2}{4},\quad J_1\simeq\frac z2-\frac{z^3}{16},\quad J_2\simeq\frac{z^2}{8},\quad J_3\simeq\frac{z^3}{48}.$$

The even terms are $J_0-2J_2\simeq1-z^2/2$, as in $\cos z$. The term $k=1$ is $-iX(z-z^3/8)$. The term $k=3$ has $(-i)^3=i$ and adds $iXz^3/24$. Together they give $-iX(z-z^3/6)$, as in $-iX\sin z$. Stopping after $k=2$ leaves an error of leading size $z^3/24$, against $z^3/6$ for the Taylor series stopped at the same degree.

**Lanczos.** The first basis vector is $q_1=\psi$. Since $Hq_1=cq_1+Rq_2$ with $q_2=(0,1)^T$, the first coupling is $\beta_1=R$. One basis vector gives $e^{-ict}q_1$, with error

$$\sqrt{(1-\cos z)^2+\sin^2z}=2|\sin(z/2)|\le z=\beta_1t .$$

Two basis vectors span the whole space, so the result is then exact.

**Crank–Nicolson.** With step $\tau$, this method replaces the phase $E\tau$ of a level by $2\arctan(E\tau/2)\simeq E\tau-(E\tau)^3/12$. After time $t$ the phase error is $t\tau^2E^3/12$. For the levels $c\pm R$ the error of the relative phase is

$$\frac{t\tau^2}{12}\left[(c+R)^3-(c-R)^3\right]=\frac{t\tau^2}{12}\left(6c^2R+2R^3\right).$$

The exact relative phase $2Rt$ does not contain $c$, but the numerical one does. Here $c=0$ is the best energy zero.

## The Chebyshev series in general

Put $w=-ie^{i\theta}$ in (1). Since $1/w=ie^{-i\theta}$,

$$w-\frac1w=-i(e^{i\theta}+e^{-i\theta})=-2i\cos\theta .$$

Therefore $e^{-iz\cos\theta}=\sum_k(-i)^kJ_k(z)e^{ik\theta}$. The coefficient at $-k$ is $(-i)^{-k}(-1)^kJ_k=i^k(-1)^kJ_k=(-i)^kJ_k$, equal to the one at $+k$. Pairing the two gives $2\cos k\theta$ for $k\ge1$. With $\cos\theta$ replaced by each eigenvalue of $X$,

$$e^{-iHt}=e^{-ict}\Big[J_0(z)+2\sum_{k\ge1}(-i)^kJ_k(z)\,T_k(X)\Big]. \tag{2}$$

The algorithm is short:

1. Set $\phi_0=\psi$ and $\phi_1=X\psi$.
2. Form $\phi_{k+1}=2X\phi_k-\phi_{k-1}$.
3. Add the $\phi_k$ with the coefficients in (2), and multiply by $e^{-ict}$.

Using $m$ terms, $k=0,\dots,m-1$, costs $m-1$ products with $H$. Since $|T_k|\le1$ on the interval, the operator error is at most the tail $2\sum_{k\ge m}|J_k(z)|$.

### Why convergence starts near $m=z$

Extract $J_k$ from (1) by integrating around the circle $w=e^{\alpha+i\theta}$, $\alpha>0$:

$$J_k(z)=\frac1{2\pi}\int_0^{2\pi}e^{(z/2)(w-1/w)}w^{-k}\,d\theta .$$

The real part of $w-1/w$ is $(e^\alpha-e^{-\alpha})\cos\theta\le2\sinh\alpha$, and $|w^{-k}|=e^{-k\alpha}$. Hence

$$|J_k(z)|\le e^{z\sinh\alpha-k\alpha}. \tag{3}$$

For $k=m>z$ the exponent is smallest where its derivative vanishes, at $z\cosh\alpha=m$. Keep this $\alpha$ for every $k\ge m$ and sum the geometric series. With $z\sinh\alpha=m\tanh\alpha$,

$$2\sum_{k\ge m}|J_k(z)|\le B(m)=\frac{2e^{-m(\alpha-\tanh\alpha)}}{1-e^{-\alpha}},\qquad\cosh\alpha=\frac mz . \tag{4}$$

The exponent $g=m\alpha-z\sinh\alpha$ changes with $m$ as $dg/dm=\alpha+(m-z\cosh\alpha)\,d\alpha/dm=\alpha$. The local decay rate of the exponential in (4) is thus $\alpha=\operatorname{arccosh}(m/z)$. It is zero at $m=z$ and grows without limit, so the decay eventually beats any fixed exponential. This is what superexponential means here.

Two limits show the shape:

- For $m\gg z$, $\alpha\simeq\ln(2m/z)$ and $\tanh\alpha\simeq1$, so the leading part of the exponent is that of $(ez/2m)^m$. The exponential itself approaches this form when also $m\gg z^2$, since the next correction is a factor $e^{-z^2/4m}$.
- For $0<m-z\ll z$, $\cosh\alpha\simeq1+\alpha^2/2$ gives $\alpha\simeq\sqrt{2(m-z)/z}$. With $\alpha-\tanh\alpha\simeq\alpha^3/3$,

$$g\simeq\frac{2\sqrt2}{3}\frac{(m-z)^{3/2}}{\sqrt z}.$$

Setting $g=L$ gives $m-z\simeq(9/8)^{1/3}L^{2/3}z^{1/3}$, apart from the prefactor in (4). The margin beyond $z$ grows only as $z^{1/3}$. For $B\le10^{-6}$, one needs 25, 130 and 1066 terms at $z=10$, 100 and 1000. Counted by this bound, one step with $z=1000$ is cheaper than ten with $z=100$, for which it asks 1300 terms even at $10^{-6}$ per step.

### No polynomial does much better uniformly

Let $p$ be any polynomial of degree below $m$, with $m\ge1$. Averaged over $\theta\in[0,\pi]$, the $T_k$ are orthogonal and $T_k^2$ has mean $1/2$ for $k\ge1$. The polynomial cannot alter the coefficients with $k\ge m$. A maximum is at least a root-mean-square value, so

$$\max_{|x|\le1}|e^{-izx}-p(x)|\ge\Big[\sum_{k\ge m}\frac{|2J_k|^2}{2}\Big]^{1/2}=\Big[2\sum_{k\ge m}J_k(z)^2\Big]^{1/2}. \tag{5}$$

For $z=19.54$ the numbers are:

| $m$ | limit (5) | Chebyshev maximum error | $B(m)$ |
|---|---|---|---|
| 10 | 0.82 | 1.21 | – |
| 20 | 0.25 | 0.42 | 9.6 |
| 30 | $1.1\times10^{-4}$ | $1.6\times10^{-4}$ | $2.8\times10^{-3}$ |
| 40 | $6.4\times10^{-10}$ | $9.3\times10^{-10}$ | $1.8\times10^{-8}$ |

The Chebyshev error is within a factor of 1.7 of the limit in these rows. The closed bound exceeds the maximum error by factors of about 23, 17 and 19 at $m=20$, 30 and 40, so it is loose by a similar factor in these three rows. The limit concerns accuracy over the whole interval; a particular state can be easier.

### If the interval is too small

A level outside the assumed interval has $|X|=\cosh\mu>1$, and there $|T_k|=\cosh k\mu\le e^{k\mu}$. Using (3) with $\alpha=\mu$, each product obeys $|J_kT_k|\le e^{z\sinh\mu}$. For any larger $\alpha$ the product falls at least as $e^{-k(\alpha-\mu)}$, so the series still converges. When $z\sinh\mu$ is large, it can do so later, after passing through large terms that cancel and cost digits. The stopping rule based on $|T_k|\le1$ no longer guarantees the accuracy.

## Lanczos and its error bounds

Lanczos builds orthonormal vectors from $q_1=\psi$ by

$$Hq_j=\beta_{j-1}q_{j-1}+\alpha_jq_j+\beta_jq_{j+1},\qquad \beta_0=0.$$

Let $V$ have columns $q_1,\dots,q_m$, and let $T$ be the tridiagonal matrix of the $\alpha_j$ and $\beta_j$. Then

$$HV=VT+\beta_mq_{m+1}e_m^T,\qquad \psi_m(t)=Ve^{-iTt}e_1 . \tag{6}$$

**Polynomial bound.** The vector $T^ke_1$ has no $m$th component for $k<m-1$. Repeated use of (6) thus gives $H^kq_1=VT^ke_1$ for $k<m$, and $p(H)q_1=Vp(T)e_1$ for every $p$ of degree below $m$. Write $f(E)=e^{-iEt}$, and add and subtract $p$:

$$\|f(H)q_1-Vf(T)e_1\|\le\|(f-p)(H)\|+\|(f-p)(T)\|\le2\max|f-p| .$$

The maximum is over $[c-R,c+R]$, which also contains the eigenvalues of $T=V^\dagger HV$. Choosing the Chebyshev polynomial shows that the Lanczos error is at most twice the Chebyshev tail.

**Residual bound.** Let $u(s)=e^{-iTs}e_1$. From (6), $VTu=HVu-\beta_mq_{m+1}u_m$, so $\dot\psi_m=-iH\psi_m+i\beta_mq_{m+1}u_m$. The error $e=\psi-\psi_m$ starts at zero and obeys $\dot e=-iHe-i\beta_mq_{m+1}u_m$. Its solution is

$$e(t)=-i\beta_m\int_0^te^{-iH(t-s)}q_{m+1}u_m(s)\,ds,\qquad \|e(t)\|\le\beta_m\int_0^t|u_m(s)|\,ds . \tag{7}$$

To bound $u_m$, let $\theta_1,\dots,\theta_m$ be the eigenvalues of $T$. They are distinct when all $\beta_j\ne0$, because the first component of an eigenvector then fixes the rest. Let $p_k$ interpolate $e^{-iEs}$ at $\theta_1,\dots,\theta_k$, and let $g_k(s)$ be its coefficient of $E^{k-1}$. Then $e^{-iTs}=p_m(T)$. The corner element $(T^j)_{m1}$ vanishes for $j<m-1$ and equals $\beta_1\cdots\beta_{m-1}$ for $j=m-1$. Hence

$$u_m(s)=\beta_1\cdots\beta_{m-1}\,g_m(s).$$

An equation for $g_k$ follows by differentiating $e^{-iEs}$ in $s$, which multiplies it by $-iE$. The interpolant of $Ee^{-iEs}$ is $Ep_k-g_k\prod_{j\le k}(E-\theta_j)$: the values at the nodes are right, and the power $E^k$ cancels. Its coefficient of $E^{k-1}$ is the $E^{k-2}$ coefficient of $p_k$ plus $g_k\sum_{j\le k}\theta_j$. Since $p_k=p_{k-1}+g_k\prod_{j<k}(E-\theta_j)$, the former is $g_{k-1}-g_k\sum_{j<k}\theta_j$. The sum is $g_{k-1}+\theta_kg_k$, so

$$\dot g_k=-i(\theta_kg_k+g_{k-1}),\qquad g_k(s)=-i\int_0^se^{-i\theta_k(s-s')}g_{k-1}(s')\,ds',\quad k\ge2 .$$

Here $g_k(0)=0$ because the function is constant at $s=0$. Starting from $|g_1|=1$, induction gives $|g_k|\le s^{k-1}/(k-1)!$. Inserting this in (7),

$$\|e(t)\|\le\beta_1\beta_2\cdots\beta_m\,\frac{t^m}{m!}. \tag{8}$$

If the $\beta_j$ equal $R/2$, the bound is $(z/2)^m/m!$, the leading small-$z$ form of $J_m(z)$. Smaller $\beta_j$ give a smaller bound.

### A state for which the spectral range drops out

For an oscillator of unit frequency, $H=a^\dagger a+\tfrac12$. A coherent state is $D|0\rangle$, where the displacement $D$ satisfies $D^\dagger aD=a+\gamma$. Thus

$$D^\dagger HD=a^\dagger a+\gamma a^\dagger+\gamma^*a+|\gamma|^2+\tfrac12 .$$

This is tridiagonal in the number states. Up to phases, the Lanczos vectors are therefore $D|0\rangle,D|1\rangle,\dots$, with $\beta_j=\sqrt{\lambda j}$ and $\lambda=|\gamma|^2$ the mean quantum number. Equation (8) becomes

$$\|e(t)\|\le\frac{(\sqrt\lambda\,t)^m}{\sqrt{m!}}. \tag{9}$$

No spectral range appears: the bound depends on the state.

## Crank–Nicolson phase error

One step is $(1+iH\tau/2)^{-1}(1-iH\tau/2)$. On a level $E$ the numerator and denominator have equal modulus, so the norm is conserved. The phase is $-2\arctan(E\tau/2)$. With $\vartheta=E\tau$, the phase error $\delta(\vartheta)=\vartheta-2\arctan(\vartheta/2)$ has derivative

$$\delta'=1-\frac1{1+\vartheta^2/4}=\frac{\vartheta^2/4}{1+\vartheta^2/4}\le\frac{\vartheta^2}4,$$

so $|\delta|\le|\vartheta|^3/12$, with near equality for small $\vartheta$. Over $N=t/\tau$ steps, using $|e^{i\delta}-1|\le|\delta|$ for each component,

$$\|\text{error}\|\le\frac{t\tau^2}{12}\|H^3\psi\|,\qquad N\simeq\sqrt{\frac{t^3\|H^3\psi\|}{12\,\varepsilon}} \tag{10}$$

for a target error $\varepsilon$, when the phase errors of the occupied levels are small. Replacing $H$ by $H-E_0$ and restoring $e^{-iE_0t}$ changes the error. With $E_0=c$, $|E-E_0|\le R$ gives an operator error of at most $z^3/(12N^2)$. The steps needed then grow as $z^{3/2}\varepsilon^{-1/2}$, whereas for large $z$ Chebyshev needs $z$ plus a margin that grows only as $z^{1/3}$.

## An electron in a harmonic well

Use Hartree atomic units, $V=x^2/2$, and 121 grid points $x_j$ with spacing $\Delta x=0.2$ bohr, from $-12$ to 12 bohr. The sinc-grid kinetic matrix is

$$K_{jl}=\frac{\Delta x}{2\pi}\int_{-\pi/\Delta x}^{\pi/\Delta x}\frac{k^2}{2}\,e^{ik(x_j-x_l)}\,dk .$$

Its expectation values are averages of $k^2/2$, so they lie between 0 and $\pi^2/(2\Delta x^2)=123.37$ hartree. The potential lies between 0 and 72 hartree. The sum gives a safe interval from 0 to 195.37 hartree and $R=97.685$ hartree. The actual levels run from 0.50 to 172.06 hartree. Errors below are relative to full diagonalization of this grid matrix.

**A short step.** For $t=0.2$, $z=97.685\times0.2=19.54$. A random state with $m=30$ gives a Chebyshev error of $1.2\times10^{-4}$ and a Lanczos error of $4.5\times10^{-7}$. Bound (7) gives $4.8\times10^{-7}$ and bound (8) gives $3.4\times10^{-6}$. With the true spectral interval, Chebyshev improves to $4.5\times10^{-6}$. For this particular state the loose interval thus accounts for a factor of about 27, and a factor of about 10 in favour of Lanczos remains. At $m=10$ neither method is useful.

Cutting $R$ to 80 % puts the lowest level at $|X|=1.24$. The usual rule asks for 39 terms and promises $10^{-10}$, but the error is $1.4\times10^{-2}$. With 100 terms it falls to $7\times10^{-13}$, although $|J_kT_k|$ at the lowest level reaches $6\times10^3$ on the way.

**The coherent state.** A displacement of $x_0=2$ bohr gives $\lambda=x_0^2/2=2$. For $m=4$, bound (9) is $(0.2\sqrt2)^4/\sqrt{24}=1.31\times10^{-3}$, and the error is $1.27\times10^{-3}$. Four vectors already do this although $z$ is near 20.

Rounding spoils the formula for $\beta_j$ at larger $j$. The formula gives $\beta_{12}=\sqrt{24}=4.90$ hartree. The same recursion yields 4.90 with 50 digits but 58 with 15 digits, so finite precision is the cause. The recurrence shows how: a stray component at high energy $E$ is multiplied by roughly $(E-\alpha_j)/\beta_j$ at each stage, which is large on this grid.

**A long run.** For $t=10$ atomic units, or 0.242 fs, $z=976.9$, and the target error is $10^{-6}$.

Chebyshev in one step needs 1026 terms; the bound asks for 1042. Between $0.85z$ and $0.95z$ the error still reaches 0.057. Despite the low energy of the state, the target is reached only beyond $m=z$; the coefficients $J_k(z)$ are set by the interval, not by the state. The truncated series is not unitary, but its norm deviates from 1 by no more than its error: with 1042 terms, by $1.4\times10^{-9}$ for an error of $4.0\times10^{-9}$.

In this double-precision run on the grid, Lanczos needs 740 products in 20 steps ($m=37$), 1000 in 50 steps ($m=20$) and 1300 in 100 steps ($m=13$). Bound (8), summed over the steps, is $2\times10^{-6}$ for 100 steps but 0.5 for 20, where it lies far above the actual error. If every step began from a coherent state in exact arithmetic, (9) would allow $m=8$ for 100 steps: $100\,(0.1\sqrt2)^8/\sqrt{8!}=8\times10^{-8}$. After the first step the state is no longer exactly coherent, so (9) does not cover the later steps. The cause of the larger $m$ found was not isolated.

For Crank–Nicolson, $\|H^3\psi\|=64.9$ hartree³ with the energy zero at the well bottom. Equation (10) gives $N=\sqrt{10^3\times64.85/(12\times10^{-6})}\simeq73\,500$. Subtracting the mean energy of 2.5 hartree lowers the norm to 14.9 hartree³ and $N$ to about 35 200. In both cases the measured error is $1.00\times10^{-6}$. Guaranteeing this accuracy for all states through $z^3/(12N^2)$ would take $8.8\times10^6$ steps, against 1042 Chebyshev terms.

These counts are not equal units of work. A Crank–Nicolson step solves a linear system, which can be cheap for a banded $H$, while the Lanczos implementation used here also stores and orthogonalizes its basis. The long Chebyshev step further relies on a constant $H$. If $H$ varies in time, the series can be applied to each exponential of a Magnus propagator, whose time step is then limited by the accuracy of the truncated Magnus expansion. The full set of values is in the numerical output.

## Output of the numerical check

Output:

```
grid points 121, spacing 0.2 bohr, displacement 2.0 bohr
spectral interval 0 to 195.370 hartree, R = 97.685 hartree
true lowest, highest level 0.5000, 172.057 hartree
short step 0.2 a.u., z = 19.537
long time 10.0 a.u. = 0.2419 fs, z = 976.85
grid state vs analytic packet at long time: 1.0e-13
m terms: lower limit any polynomial, max error, tail, closed bound
  m=10: 8.20e-01, 1.21e+00, 3.84e+00, none
  m=20: 2.50e-01, 4.19e-01, 6.70e-01, 9.58e+00
  m=30: 1.09e-04, 1.64e-04, 2.22e-04, 2.78e-03
  m=40: 6.39e-10, 9.32e-10, 1.17e-09, 1.76e-08
ratio J_(k+1)/J_k at k=20, 30, 40: 0.639, 0.353, 0.253
terms for bound 1e-6 at z=10, 100, 1000: 25, 130, 1066
random state, short step: Chebyshev error, Lanczos error, beta bound
  m=10: 9.64e-01, 1.29e+00, 5.41e+02
  m=20: 2.68e-01, 2.45e-02, 5.52e-01
  m=30: 1.20e-04, 4.49e-07, 3.42e-06
  m=40: 6.92e-10, 4.00e-14, 1.59e-13
Chebyshev on true interval (z = 17.156), m=30: 4.48e-06
residual integral bound, m=30: 4.77e-07
mean beta/R, random state, first 20: 0.415
R cut to 80 %: farthest level at |X| = 1.2436
  39 terms promise 1e-10, give 1.4e-02
  with 100 terms: 6.6e-13; largest |J_k T_k| 6.042e+03
mean quantum number lambda = 2.0
coherent state, short step: Lanczos error, analytic bound
  m=4: 1.265e-03, 1.306e-03
  m=6: 1.835e-05, 1.908e-05
beta in hartree: formula, 50 digits, 15 digits, double precision
  beta_5: 3.16228, 3.16228, 3.16228, 3.16228
  beta_10: 4.47214, 4.47214, 4.47880, 4.47528
  beta_12: 4.89898, 4.89898, 58.47652, 53.15890
LONG RUN, coherent state, target error 1e-6
Chebyshev: bound asks 1042 terms, 1026 suffice
  largest error for m between 0.85 z and 0.95 z: 5.68e-02
  error with 1042 terms 4.0e-09, norm minus 1: 1.4e-09
Lanczos: 20 steps, m=37, 740 products, error 7.0e-07, bound 5.0e-01
Lanczos: 50 steps, m=20, 1000 products, error 6.6e-07, bound 5.9e-05
Lanczos: 100 steps, m=13, 1300 products, error 4.3e-07, bound 2.1e-06
Crank-Nicolson, energy zero at well bottom:
  |H^3 psi| 64.850 hartree^3, 73514 solves, error 1.000e-06
Crank-Nicolson, energy zero at mean energy:
  |H^3 psi| 14.900 hartree^3, 35237 solves, error 1.000e-06
mean energy 2.5000 hartree
Crank-Nicolson, all states, 20000 steps: error 0.1909, bound 0.1942
  steps for bound 1e-6: 8.814e+06
all good
```
